# Why T2 Redistribution into T1 and T3 Has Equilibrium Constant 1/3

Suppose the site fractions in an organosilicate film give $[\mathrm{T1}][\mathrm{T3}]/[\mathrm{T2}]^2=0.33$. Read as a Boltzmann factor at a cure temperature of 673 K, this number says that turning two T2 sites into T1 and T3 costs 0.064 eV. One would then look for a bonding or steric reason why silicon prefers two links, and there need not be any. The value $1/3$ is what remains when all such preferences are absent, and in a uniform, equilibrated network only a departure from it points to an energy.

## Sites, links and the quotient

A T site is a silicon atom with one organic group, which does not react, and three oxygen arms. An arm is either linked, as one end of a Si–O–Si bridge, or terminal, for example Si–OH. The site T$n$ has $n$ linked arms, $n=0,1,2,3$. Let $x_n$ be the fraction of silicon sites that are T$n$, and $p$ the fraction of all arms that are linked. The reaction and its constant are

$$2\,\mathrm{T2}\rightleftharpoons \mathrm{T1}+\mathrm{T3},\qquad K=\frac{x_1x_3}{x_2^2}.$$

Both sides hold four linked arms, $2+2=1+3$, so the reaction moves link ends without making or breaking links on balance.

Three assumptions define the reference case: the free energy of an arm pattern depends on $n$ at most linearly, arms on different silicons are uncorrelated, and the network is large and able to exchange links.

## First contribution: the energy of the links

Let one particular arm pattern with $n$ links have free energy $F_n=F_0+nf$, where $f$ is the free energy per linked arm. The change in the reaction is

$$F_1+F_3-2F_2=(F_0+f)+(F_0+3f)-2(F_0+2f)=0 .$$

The value of $f$ drops out. "No energetic preference" therefore does not mean that a link costs nothing. It means that the first, second and third links on a silicon cost the same. The quotient tests this only for the second and third links, because T0 does not enter it.

The same cancellation covers terminal groups of two kinds, say OH and OR, if they are distributed at random and counted together. Each terminal arm then contributes a constant factor $c$ to the statistical weight, $c^{3-n}$ in all, whose logarithm is linear in $n$.

## Second contribution: the arrangements on each silicon

The number of ways to choose which $n$ of the three arms are linked is

$$g_n=\binom{3}{n}:\qquad g_0=1,\quad g_1=3,\quad g_2=3,\quad g_3=1 .$$

T2 can have its terminal arm in three places, and T1 can have its linked arm in three places. T3 has no choice left.

At equilibrium the total number of linked arms is held fixed by a multiplier $\mu$, so each pattern has weight $e^{-(F_n-\mu n)/k_BT}$. With $z=e^{(\mu-f)/k_BT}$, and the common factor from $F_0$ removed by normalization,

$$x_n=\frac{g_nz^n}{\sum_m g_mz^m}=\frac{g_nz^n}{(1+z)^3}.$$

In the quotient the denominators cancel, and so do the powers of $z$:

$$K=\frac{(g_1z)(g_3z^3)}{(g_2z^2)^2}=\frac{g_1g_3}{g_2^2}=\frac{3\cdot1}{3\cdot3}=\frac13 .$$

The numerator has one factor of 3, from T1. The denominator has two, one from each T2. Losing one threefold choice is the whole effect.

To express $z$ through the conversion, take the mean number of links per site:

$$3p=z\frac{d}{dz}\ln(1+z)^3=\frac{3z}{1+z}\quad\Rightarrow\quad p=\frac{z}{1+z},\qquad 1-p=\frac1{1+z}.$$

Hence $x_n=\binom3n p^n(1-p)^{3-n}$. The fractions depend on $p$, while $K$ does not.

For a film with 80 % of its arms linked,

$$x_1=3(0.8)(0.2)^2=0.096,\quad x_2=3(0.8)^2(0.2)=0.384,\quad x_3=(0.8)^3=0.512,$$

with $x_0=0.008$, and $K=0.096\times0.512/0.384^2=0.333$.

A network that starts as pure T2 has $p=2/3$. Free exchange takes it to $x_0=0.037$, $x_1=0.222$, $x_2=0.444$ and $x_3=0.296$, again with $K=0.333$. Some T0 appears because a T1 site can also give up its link. More than half of the T2 sites disappear although $K<1$.

## Third contribution: counting pairs of silicons

Take two labelled silicons with four linked arms among their six. There are $\binom64=15$ arrangements. Both silicons are T2 in $3\times3=9$ of them. One is T1 and the other T3 in $3\times1+1\times3=6$. The ratio of probabilities is $6/9=2/3$, not $1/3$.

The missing factor of two lies in the definition of $K$. Let $n_k$ be the number of T$k$ sites. There are $n_1n_3$ pairs made of a T1 and a T3, but $n_2(n_2-1)/2$ unordered pairs of T2, whereas $K$ contains $x_2^2$ without the half.

For $N$ silicons with $L$ linked arms, fix an ordered pair of silicons. The remaining $3N-6$ arms hold $L-4$ links in both cases, so

$$\frac{\langle n_1n_3\rangle}{\langle n_2(n_2-1)\rangle}
=\frac{N(N-1)\cdot3\cdot1\cdot\binom{3N-6}{L-4}}{N(N-1)\cdot3\cdot3\cdot\binom{3N-6}{L-4}}=\frac13 .$$

In a large system $n_2(n_2-1)\to n_2^2$ and relative fluctuations vanish, so this average becomes $K$. Joining the linked ends into bridges does not alter the count if any two ends may join: $L$ ends can be paired in $(L-1)(L-3)\cdots1$ ways, whichever arms they sit on.

The rates tell the same story. Let an elementary move carry one link end to a terminal position on another silicon, with equal rate for every such move.

- From a T2 pair, choose the donor (2 ways), its linked arm (2 ways) and the vacancy on the receiver (1 way): 4 moves.
- From T1 and T3 back to two T2, choose one of three links on T3 and one of two vacancies on T1: 6 moves.

At equilibrium the two flows balance:

$$4\,\frac{n_2^2}{2}=6\,n_1n_3\quad\Rightarrow\quad\frac{n_1n_3}{n_2^2}=\frac{2}{6}=\frac13 .$$

## The same contribution as symmetry and entropy

A threefold rotation about the Si–organic axis leaves T0 and T3 unchanged but moves the odd arm of T1 or T2. The local symmetry numbers are $\sigma_0=\sigma_3=3$ and $\sigma_1=\sigma_2=1$. All patterns with the same $n$ are rotations of one another, so $g_n=3/\sigma_n$ and

$$K=\frac{(3/\sigma_1)(3/\sigma_3)}{(3/\sigma_2)^2}=\frac{\sigma_2^2}{\sigma_1\sigma_3}=\frac13 .$$

This is the arm count in other words. Multiplying it by $g_1g_3/g_2^2$ would count the arrangements twice.

In thermodynamic terms, with zero reaction energy,

$$\Delta G^\circ=-k_BT\ln K=k_BT\ln3,\qquad \Delta S^\circ=-k_B\ln3 .$$

At 673 K, $k_BT=0.0580$ eV and $\Delta G^\circ=0.0580\times1.099=0.064$ eV, or 6.15 kJ/mol. The entropy is $-9.13$ J/(mol K). The negative sign does not keep pure T2 from reacting. The driving free energy at a momentary quotient $Q$ is $k_BT\ln(Q/K)$, which is negative as long as $Q<1/3$, and pure T2 has $Q=0$.

## Fourth contribution: links that feel each other

Now let each pair of links on the same silicon cost an additional energy $w$. A site with $n$ links has $n(n-1)/2$ such pairs: 0 for T1, 1 for T2 and 3 for T3. The reaction energy is $0+3w-2w=w$, so

$$K=\tfrac13e^{-w/k_BT},\qquad \Delta G^\circ=k_BT\ln3+w .$$

The two terms can be weighed directly. At 673 K the count contributes 0.064 eV, and an interaction of similar size matters as much. The values $w=\pm0.05$ eV below are chosen to show sensitivity and are not material data.

| $w$ (eV) | $K$ at 673 K | $K$ at 300 K |
|---|---|---|
| $+0.05$ | 0.141 | 0.048 |
| $0$ | 0.333 | 0.333 |
| $-0.05$ | 0.789 | 2.31 |

An attraction of 0.040 eV is enough to double $K$ at 673 K. The column for 300 K applies only if links still exchange there. If exchange stops during cooling, the network keeps roughly the quotient of the temperature at which it stopped. A temperature-independent quotient of $1/3$ is thus the signature of $w=0$ among equilibrated networks of this model.

## Fifth contribution: forbidden connections

A bridge cannot join a silicon to itself. Two given ends are paired with probability $1/(L-1)$. A T3 site offers three pairs of its own ends, and two T2 sites together offer two. To leading order in $1/L$, the ban therefore changes the quotient by

$$\frac{1-3/L}{1-2/L}\approx1-\frac1L ,$$

since the other silicons are affected equally in both cases. For 200 silicons with 480 linked arms the estimate is $-0.208$ %. The full count gives $-0.209$ %.

Double links between two silicons, which form strained four-membered Si$_2$O$_2$ rings, can be estimated similarly. Two ends of one silicon both reach the same partner with probability $\sum_jd_j(d_j-1)/L^2$, where $d_j$ is the number of links on silicon $j$. With $\langle d(d-1)\rangle=6p^2$ and $L=3Np$, this is $2p/L$. T3 has three pairs of ends against two for the T2 pair, so banning double links lowers the quotient by a further relative amount of about $2p/L$. This too vanishes for a large network in which any ends may meet.

Small closed systems are different. For four silicons with eight linked arms, whether or not they form one connected molecule, the pair quotient $\langle n_1n_3\rangle/\langle n_2(n_2-1)\rangle$ falls from $1/3$ to $19/69=0.275$ without self-links, and to $1/8$ when double links are banned as well. The last value can be counted by hand. Four bridges then form one of 3 four-cycles or one of 12 triangles with a tail. Attaching bridges to arms gives 3, 6 and 6 ways for silicons with one, two and three links. A cycle has weight $6^4=1296$ and a tailed triangle $3\cdot6^3=648$, so

$$\frac{12\cdot648\cdot1}{3\cdot1296\cdot12+12\cdot648\cdot2}=\frac{7776}{62208}=\frac18 .$$

For so few silicons this pair quotient is not $x_1x_3/x_2^2$ formed from mean fractions. With both bans the tailed triangles carry $2/3$ of the weight, so $\langle n_1\rangle=\langle n_3\rangle=2/3$, $\langle n_2\rangle=8/3$ and $x_1x_3/x_2^2=1/16$; with no ban, fixing eight links on four silicons already gives $3/14$. The constant $1/3$ is a property of a large population of uncorrelated sites, not of a small closed set of silicons with a fixed number of links. It does not require large molecules: a random sol of small ring-free oligomers below the gel point also has binomial fractions and $K=1/3$.

## Sixth contribution: history instead of equilibrium

Let links form irreversibly, and let each existing link multiply the reactivity of the remaining arms on that silicon by $r$. With a time variable $\tau$ that absorbs the supply of reaction partners,

$$\dot x_0=-3x_0,\quad \dot x_1=3x_0-2rx_1,\quad \dot x_2=2rx_1-r^2x_2,\quad \dot x_3=r^2x_2 .$$

The factors 3, 2 and 1 are the numbers of arms still free. For $r=1$ every arm reacts independently and remains terminal with probability $e^{-\tau}$. The fractions are again binomial and the quotient is $1/3$. Observing $1/3$ therefore does not prove that the network reached equilibrium.

For a chosen $r=0.5$ and the same conversion of 80 %, the fractions are $x_1=0.037$, $x_2=0.526$ and $x_3=0.437$, with negligible T0. The quotient is 0.058, nearly six times smaller than $1/3$. Read as an equilibrium at 673 K, it would imply $w=0.0580\ln(0.333/0.058)\approx0.10$ eV, although no such energy enters the model.

## A cured low-k film

The temperature and conversion above are meant for a spin-on methylsilsesquioxane film cured near 400 °C; the conversion of 80 % is an illustrative value that leaves 0.6 terminal arms per silicon, as in a partly condensed resin. A well-cured film usually lies higher, where T1 is scarce ($x_1=0.007$ at 95 %) and the quotient is hard to measure. In the model this changes the fractions but not $K$. Free exchange is an assumption that may fail in a real film: as the network stiffens, sites may keep the record of how they condensed. In the example above, halved reactivity moved the quotient from 0.33 to 0.06, more than the self-link ban in a large network or $w=+0.05$ eV at cure. The size of the shift depends on the conversion and on $r$, and an $r$ above 1 can raise the quotient instead. Spatially correlated rings and cages are left out, and their effect need not vanish with film size. Regions of unequal conversion matter too. Even if the fractions in each region are binomial, their averages over the film generally give a quotient above $1/3$, because $\langle p(1-p)^2\rangle\langle p^3\rangle\ge\langle p^2(1-p)\rangle^2$. Redistribution also leaves the number of terminal arms unchanged: at 80 % conversion it is 20 % for any $K$. Where these are silanols, which attract water and raise the permittivity, they must be removed by further condensation or capping, not by exchange among T sites. The numerical output below lists the values used here.

## Computed values

```
Arrangements of links for T0,T1,T2,T3: [1, 3, 3, 1]
Local symmetry numbers T0..T3: [3, 1, 1, 3]
K from symmetry numbers: 1/3
Two silicons, 4 linked arms: arrangements 15
  of which T2,T2: 9  T1,T3 either order: 6
  moves out of a T2,T2 arrangement: 4
  moves back from a T1,T3 arrangement: 6
  long-time probability T2,T2: 0.6000
  long-time probability T1,T3: 0.4000
  K from these probabilities: 0.3333
Cure temperature (rough): 673.15 K
Linked fraction of arms p (rough): 0.80
  site fraction T0 at p: 0.0080
  site fraction T1 at p: 0.0960
  site fraction T2 at p: 0.3840
  site fraction T3 at p: 0.5120
K at this p: 0.3333
  site fraction T0 from all-T2 start: 0.0370
  site fraction T1 from all-T2 start: 0.2222
  site fraction T2 from all-T2 start: 0.4444
  site fraction T3 from all-T2 start: 0.2963
K from all-T2 start: 0.3333
kT at cure: 0.0580 eV
Standard reaction free energy: 0.0637 eV = 6.15 kJ/mol
Standard reaction entropy: -9.13 J/(mol K)
K with w = +0.05 eV at 673.15 K: 0.1408
K with w = -0.05 eV at 673.15 K: 0.7893
K with w = +0.05 eV at 300.00 K: 0.0482
K with w = -0.05 eV at 300.00 K: 2.3059
w that doubles K at cure: -0.0402 eV
4 silicons, 8 linked arms, K:
  all pairings allowed: 1/3
  self-links forbidden: 19/69 = 0.2754
  self- and double links forbidden: 1/8 = 0.1250
200 silicons, 480 linked arms, self-links forbidden:
  K: 0.33264, relative shift: -0.209 %
Irreversible, equal arms, quotient: 0.3333
Reactivity factor per existing link (chosen): 0.50
  site fraction T0, slowed arms: 0.0000
  site fraction T1, slowed arms: 0.0367
  site fraction T2, slowed arms: 0.5265
  site fraction T3, slowed arms: 0.4368
Irreversible, slowed arms, quotient: 0.0579
```
